# Why the image force draws an electron into a dielectric resist: a program that tests the result

```python
# RESULT UNDER TEST
# A charge q at distance d from a flat vacuum/dielectric surface feels a force
#   F = beta q^2 / (16 pi eps0 eps_host d^2),  beta = (eps - 1)/(eps + 1),
# directed INTO the dielectric, whichever side the charge is on.
# eps: relative permittivity of the dielectric; eps_host: that of the medium
# holding the charge (eps inside, 1 outside).
# The check solves Poisson's equation on a grid for each in-plane wave number k,
# with no image charge assumed. Grid axis z points from vacuum into dielectric.
# Solver units: q = eps0 = 1, lengths in nm. Factor 4 pi COULOMB gives eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
TO_EV = 4 * np.pi * COULOMB
MV_CM = 10.0                                               # 1 V/nm in MV/cm


def face_conductance(eps, h):
    return 2 * eps[:-1] * eps[1:] / (eps[:-1] + eps[1:]) / h


def solve_poisson(k, eps, h, source):
    """Finite-volume solution of -(eps phi')' + k^2 eps phi = source.
    The end cells let the solution decay freely to infinity."""
    a = (k * h) ** 2
    decay = 1 + a / 2 - np.sqrt(a + a * a / 4)
    g = face_conductance(eps, h)
    diagonal = k * k * eps * h
    diagonal[:-1] += g
    diagonal[1:] += g
    diagonal[0] += eps[0] * (1 - decay) / h
    diagonal[-1] += eps[-1] * (1 - decay) / h
    band = np.zeros((2, len(eps)))
    band[0, 1:] = -g
    band[1] = diagonal
    return solveh_banded(band, source)


def k_nodes(k_max, count):
    x, w = np.polynomial.legendre.leggauss(count)
    k = 0.5 * k_max * (x + 1)
    return k, 0.5 * k_max * w * k / (2 * np.pi)   # weight of d^2k/(2 pi)^2


def surface_fields(k, d, eps_d, inside, m=50):
    """Induced potential at the charge, potential at the surface, outward D,
    and bound surface charge, all for one wave number."""
    h = d / (m + 0.5)
    side = m + 10
    eps = np.r_[np.ones(side), np.full(side, eps_d)]
    place = side + m if inside else side - 1 - m
    source = np.zeros(2 * side)
    source[place] = 1.0
    phi = solve_poisson(k, eps, h, source)
    uniform = solve_poisson(k, np.full(2 * side, eps[place]), h, source)
    g = face_conductance(eps, h)[side - 1]
    d_out = g * (phi[side] - phi[side - 1])
    phi_surface = (phi[side - 1] + eps_d * phi[side]) / (1 + eps_d)
    sigma = d_out * (1 - 1 / eps_d)
    return phi[place] - uniform[place], phi_surface, d_out, sigma


def numerical_response(d, eps_d, inside):
    """Energy (eV), field-integral force into dielectric (eV/nm),
    and surface charge density at the nearest point (units of q/nm^2)."""
    energy = force = sigma_near = 0.0
    for k, w in zip(*k_nodes(15 / d, 40)):
        phi_ind, phi_s, d_out, sigma = surface_fields(k, d, eps_d, inside)
        energy += 0.5 * w * phi_ind
        force += 0.5 * (eps_d - 1) * w * (k * k * phi_s**2 + d_out**2 / eps_d)
        sigma_near += w * sigma * np.exp(0.0)
    return energy * TO_EV, force * TO_EV, sigma_near


def strength(eps_d, inside):
    return (eps_d - 1) / (eps_d + 1) / (eps_d if inside else 1.0)


def image_energy(d, eps_d, inside):
    sign = 1 if inside else -1
    return sign * COULOMB * strength(eps_d, inside) / (4 * d)


def image_force(d, eps_d, inside):
    return COULOMB * strength(eps_d, inside) / (4 * d * d)


# Inputs: rough values for a PMMA-like resist, and chosen round numbers
EPS_SLOW, EPS_FAST, TEMPERATURE = 3.0, 2.2, 300.0
FILM, EPS_SILICON = 30.0, 11.7
SHEET_UC_CM2, DISORDER_EV, CHARGE_WIDTH = 0.01, 0.10, 0.20
kT = const.k * TEMPERATURE / const.e

# Energy, force and surface charge on both sides, for both permittivities
worst = 0.0
checked = {}
for eps_d in (EPS_SLOW, EPS_FAST):
    for inside in (True, False):
        d = 1.0
        sign = 1 if inside else -1
        energy, force, sigma_near = numerical_response(d, eps_d, inside)
        step = 0.01
        upper = numerical_response(d + step, eps_d, inside)[0]
        lower = numerical_response(d - step, eps_d, inside)[0]
        slope_force = -sign * (upper - lower) / (2 * step)
        k_small = 1e-3
        total = surface_fields(k_small, d, eps_d, inside)[3]
        q_surface = sign * strength(eps_d, inside)
        pairs = [(energy, image_energy(d, eps_d, inside)),
                 (force, image_force(d, eps_d, inside)),
                 (slope_force, image_force(d, eps_d, inside)),
                 (sigma_near, q_surface / (2 * np.pi * d * d)),
                 (total, q_surface)]
        for found, expected in pairs:
            error = abs(found / expected - 1)
            worst = max(worst, error)
            # grid error of order (h/d)^2, k_small and the slope step
            assert error < 3e-3, (eps_d, inside, found, expected)
        checked[eps_d, inside] = (energy, force, slope_force, total, sigma_near)

# Permittivity at which the inside force is strongest
best = minimize_scalar(lambda e: -strength(e, True), bounds=(1.01, 20),
                       method="bounded", options={"xatol": 1e-8})
assert abs(best.x - (1 + np.sqrt(2))) < 1e-4

# A rigid Gaussian charge carried through the surface
h, side = 0.02, 150
z = (np.arange(2 * side) + 0.5 - side) * h
eps = np.where(z > 0, EPS_SLOW, 1.0)
centres = np.linspace(-2, 2, 41)
s = CHARGE_WIDTH
clouds = np.exp(-(z[:, None] - centres) ** 2 / (2 * s * s))
clouds *= h / (s * np.sqrt(2 * np.pi))
cloud_energy = np.zeros(len(centres))
for k, w in zip(*k_nodes(6 / s, 60)):
    phi = solve_poisson(k, eps, h, clouds)
    cloud_energy += 0.5 * w * np.exp(-(k * s) ** 2) * np.sum(clouds * phi, axis=0)
cloud_energy *= TO_EV
self_vacuum = COULOMB / (2 * np.sqrt(np.pi) * s)
assert np.all(np.diff(cloud_energy) < 0)
end_out = self_vacuum + image_energy(2.0, EPS_SLOW, False)
end_in = self_vacuum / EPS_SLOW + image_energy(2.0, EPS_SLOW, True)
assert abs(cloud_energy[0] - end_out) < 5e-3      # grid error, h/s = 0.1
assert abs(cloud_energy[-1] - end_in) < 5e-3
cloud_shift = cloud_energy - self_vacuum

# Effect of a silicon substrate on an electron 1 nm deep
h = 1 / 20.5
film_cells = round(FILM / h)
assert abs(film_cells * h - FILM) < 1e-9
pad = 20
half_space = np.r_[np.ones(pad), np.full(film_cells + pad, EPS_SLOW)]
on_silicon = half_space.copy()
on_silicon[pad + film_cells:] = EPS_SILICON
substrate = np.zeros(3)
places = pad + np.array([19, 20, 21])
sources = np.zeros((len(half_space), 3))
sources[places, np.arange(3)] = 1.0
for k, w in zip(*k_nodes(15 / (FILM - 1), 40)):
    change = (solve_poisson(k, on_silicon, h, sources)
              - solve_poisson(k, half_space, h, sources))
    substrate += 0.5 * w * change[places, np.arange(3)]
substrate *= TO_EV
substrate_force = -(substrate[2] - substrate[0]) / (2 * h)
assert substrate_force > 0      # silicon also draws the electron deeper

# Other neglected effects
sheet_field = SHEET_UC_CM2 * 1e-2 / (const.epsilon_0 * EPS_SLOW) * 1e-8
equal_depth = np.sqrt(image_force(1.0, EPS_SLOW, True) * MV_CM / sheet_field)
confinement = const.hbar**2 / (2 * const.m_e * 1e-18) / const.e
speed = np.sqrt(2 * const.e / const.m_e)
transit = 1e-9 / speed * 1e15

print(f"Slow and fast relative permittivity: {EPS_SLOW:.1f}, {EPS_FAST:.1f}")
print(f"e^2/(4 pi eps0) = {COULOMB:.4f} eV nm")
print(f"Temperature {TEMPERATURE:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"beta, slow and fast: {strength(EPS_SLOW, False):.4f}, "
      f"{strength(EPS_FAST, False):.4f}")
print(f"beta/eps, slow and fast: {strength(EPS_SLOW, True):.4f}, "
      f"{strength(EPS_FAST, True):.4f}")
print(f"beta/eps is largest at eps = {best.x:.4f}, value {-best.fun:.4f}")
print("Formula, slow permittivity: energy (meV) and field F/e (MV/cm)")
for d in (0.5, 1.0, 2.0, 5.0):
    print(f" d = {d:.1f} nm: inside {image_energy(d, EPS_SLOW, True)*1e3:+.1f} meV, "
          f"{image_force(d, EPS_SLOW, True)*MV_CM:.3f} MV/cm; outside "
          f"{image_energy(d, EPS_SLOW, False)*1e3:+.1f} meV, "
          f"{image_force(d, EPS_SLOW, False)*MV_CM:.3f} MV/cm")
print(f"Fast permittivity, 1 nm: inside {image_energy(1, EPS_FAST, True)*1e3:+.1f} meV, "
      f"outside {image_energy(1, EPS_FAST, False)*1e3:+.1f} meV")
print("Poisson solver, slow permittivity, d = 1 nm, electron")
for inside, name in ((True, "inside"), (False, "outside")):
    energy, force, slope, total, near = checked[EPS_SLOW, inside]
    print(f" {name}: energy {energy*1e3:+.2f} meV; force into dielectric from "
          f"field integral {force*1e3:.2f}, from slope {slope*1e3:.2f} meV/nm")
    print(f" {name}: total surface charge {-total:+.4f} e, nearest density "
          f"{-near:+.4f} e/nm^2 (e > 0)")
print(f"Largest relative deviation, solver against formulas: {worst:.1e}")
print(f"|Energy| = kT at depth {image_energy(1, EPS_SLOW, True)/kT:.2f} nm inside, "
      f"height {-image_energy(1, EPS_SLOW, False)/kT:.2f} nm outside")
print(f"Boltzmann factor, trap 1 nm deep against far inside: "
      f"{np.exp(-image_energy(1, EPS_SLOW, True)/kT):.3f}")
print(f"Gaussian charge, width s = {s:.2f} nm, self-energy in vacuum "
      f"{self_vacuum:.3f} eV")
print("Its energy relative to far vacuum (z > 0 is inside):")
for position in (-2.0, -1.0, -0.5, -0.2, 0.0, 0.2, 0.5, 1.0, 2.0):
    index = int(np.argmin(abs(centres - position)))
    print(f" z = {position:+.1f} nm: {cloud_shift[index]:+.3f} eV")
print(f"Limit deep inside: {-(1 - 1/EPS_SLOW)*self_vacuum:+.3f} eV")
print("Neglected effects for the electron 1 nm from the surface")
print(f" Silicon (eps {EPS_SILICON}) under {FILM:.0f} nm film: energy "
      f"{substrate[1]*1e3:+.2f} meV, extra inward field "
      f"{substrate_force*MV_CM:.5f} MV/cm")
print(f" Trapped charge as a uniform sheet, {SHEET_UC_CM2:.2f} uC/cm2: field {sheet_field:.4f} MV/cm, "
      f"equals inside image field at {equal_depth:.2f} nm")
print(f" Assumed trap-energy disorder: {DISORDER_EV*1e3:.0f} meV")
print(f" Confinement scale hbar^2/(2 m d^2) at 1 nm: {confinement*1e3:.1f} meV")
print(f" Time for a 1 eV electron to cross 1 nm: {transit:.2f} fs")
print("finished without a failed check")
```

It prints:

```
Slow and fast relative permittivity: 3.0, 2.2
e^2/(4 pi eps0) = 1.4400 eV nm
Temperature 300 K, kT = 25.85 meV
beta, slow and fast: 0.5000, 0.3750
beta/eps, slow and fast: 0.1667, 0.1705
beta/eps is largest at eps = 2.4142, value 0.1716
Formula, slow permittivity: energy (meV) and field F/e (MV/cm)
 d = 0.5 nm: inside +120.0 meV, 2.400 MV/cm; outside -360.0 meV, 7.200 MV/cm
 d = 1.0 nm: inside +60.0 meV, 0.600 MV/cm; outside -180.0 meV, 1.800 MV/cm
 d = 2.0 nm: inside +30.0 meV, 0.150 MV/cm; outside -90.0 meV, 0.450 MV/cm
 d = 5.0 nm: inside +12.0 meV, 0.024 MV/cm; outside -36.0 meV, 0.072 MV/cm
Fast permittivity, 1 nm: inside +61.4 meV, outside -135.0 meV
Poisson solver, slow permittivity, d = 1 nm, electron
 inside: energy +60.00 meV; force into dielectric from field integral 60.00, from slope 60.00 meV/nm
 inside: total surface charge -0.1665 e, nearest density -0.0265 e/nm^2 (e > 0)
 outside: energy -180.00 meV; force into dielectric from field integral 179.99, from slope 180.01 meV/nm
 outside: total surface charge +0.4995 e, nearest density +0.0796 e/nm^2 (e > 0)
Largest relative deviation, solver against formulas: 1.0e-03
|Energy| = kT at depth 2.32 nm inside, height 6.96 nm outside
Boltzmann factor, trap 1 nm deep against far inside: 0.098
Gaussian charge, width s = 0.20 nm, self-energy in vacuum 2.031 eV
Its energy relative to far vacuum (z > 0 is inside):
 z = -2.0 nm: -0.090 eV
 z = -1.0 nm: -0.180 eV
 z = -0.5 nm: -0.358 eV
 z = -0.2 nm: -0.688 eV
 z = +0.0 nm: -0.957 eV
 z = +0.2 nm: -1.118 eV
 z = +0.5 nm: -1.235 eV
 z = +1.0 nm: -1.294 eV
 z = +2.0 nm: -1.324 eV
Limit deep inside: -1.354 eV
Neglected effects for the electron 1 nm from the surface
 Silicon (eps 11.7) under 30 nm film: energy -4.72 meV, extra inward field 0.00062 MV/cm
 Trapped charge as a uniform sheet, 0.01 uC/cm2: field 0.0376 MV/cm, equals inside image field at 3.99 nm
 Assumed trap-energy disorder: 100 meV
 Confinement scale hbar^2/(2 m d^2) at 1 nm: 38.1 meV
 Time for a 1 eV electron to cross 1 nm: 1.69 fs
finished without a failed check
```
